# Where does the infrared reflectivity of undamped GaAs vanish?

**Question**

I am working on the infrared reflectivity of GaAs and cannot get past one exercise. The data are a transverse optical (TO) phonon at 268 cm⁻¹, a longitudinal optical (LO) phonon at 292 cm⁻¹ and an electronic permittivity of 10.9. Damping is ignored and the light arrives at normal incidence. I am asked to show that the reflectivity vanishes near 294 cm⁻¹, and not at the LO frequency.

I expected the zero at LO. The permittivity is zero there, which I read as "the crystal does not respond", so there should be nothing to reflect the light. What is wrong with that reading, and where does the extra 2 cm⁻¹ come from? Also, would so small a difference survive in a real wafer, where the phonons are damped and there may be free electrons?

**Answer**

A crystal that does not respond has permittivity 1, like vacuum. Permittivity 0 means something else: the crystal responds with a polarization that cancels \(\varepsilon_0E\). To see what each case does to the reflected wave, we need the permittivity as a function of frequency and the conditions at the surface.

**The permittivity of the crystal**

Take a cubic, non-magnetic crystal with one infrared-active phonon. Fields vary as \(e^{-i\omega t}\). I give every frequency as a wavenumber in cm⁻¹, which is harmless because the permittivity contains only ratios of frequencies. Write \(\omega_T=268\), \(\omega_L=292\) and \(e=10.9\) for the electronic permittivity, taken as constant in the infrared.

Let \(x\) be the displacement of one sublattice relative to the other, \(\mu\) the reduced mass of an ion pair, \(\Omega\) the volume per pair and \(q\) the effective charge that couples \(x\) to the macroscopic field \(E\). The equation of motion and the polarization are

\[
\mu(\omega_T^2-\omega^2)x=qE,\qquad
P=\frac{q}{\Omega}x+\varepsilon_0(e-1)E .
\]

The last term is the polarization of the electrons with the ions held still. The rescaled displacement \(u=x\sqrt{\mu/(\varepsilon_0\Omega)}\) puts the same constant \(S=q/\sqrt{\varepsilon_0\mu\Omega}\) into both equations:

\[
(\omega_T^2-\omega^2)u=SE,\qquad
\frac{P}{\varepsilon_0}=Su+(e-1)E .
\]

When \(\omega\) is a wavenumber, \(S\) is converted to cm⁻¹ in the same way. Since \(\varepsilon=1+P/(\varepsilon_0E)\), eliminating \(u\) gives

\[
\varepsilon(\omega)=e+\frac{S^2}{\omega_T^2-\omega^2}. \tag{1}
\]

The LO frequency fixes \(S\). In a longitudinal wave the displacement field \(D\) is parallel to the wavevector. Without free charge its divergence is zero, so \(D\) itself must be zero:

\[
0=\frac{D}{\varepsilon_0}=E+Su+(e-1)E=eE+Su
\quad\Rightarrow\quad E=-\frac{Su}{e}.
\]

This field pulls the ions back and stiffens the vibration. Putting it into the equation of motion gives

\[
(\omega_T^2-\omega_L^2)u=-\frac{S^2}{e}u
\quad\Rightarrow\quad S^2=e(\omega_L^2-\omega_T^2).
\]

With this \(S^2\), equation (1) becomes

\[
\varepsilon(\omega)=e\,\frac{(\omega_T^2-\omega^2)+(\omega_L^2-\omega_T^2)}{\omega_T^2-\omega^2}
=e\,\frac{\omega_L^2-\omega^2}{\omega_T^2-\omega^2}. \tag{2}
\]

So you are right that \(\varepsilon=0\) at LO.

**What the surface does**

Let the crystal fill a half-space, with vacuum outside. Give the incident electric field amplitude 1, the reflected field \(r\) and the transmitted field \(t\). In a medium of index \(n=\sqrt\varepsilon\), a forward wave has a magnetic field \(n\) times the electric field, in units where the factor is 1 in vacuum. For the reflected wave the magnetic field changes sign, because the wave travels backwards. Both tangential fields are continuous at the surface:

\[
1+r=t,\qquad 1-r=nt .
\]

Substituting the first equation into the second gives \(1-r=n+nr\), and therefore

\[
r=\frac{1-n}{1+n},\qquad R=|r|^2 . \tag{3}
\]

For positive \(\varepsilon\) we take the positive root \(n\), so that the transmitted wave carries energy into the crystal. For negative \(\varepsilon\) we take \(n=i\kappa\) with \(\kappa>0\), so that the field decays inwards.

Equation (3) vanishes when \(n=1\), that is, when \(\varepsilon=1\). At LO we have \(n=0\) instead, so \(r=1\) and \(R=1\). The incident and reflected electric fields then add to \(t=2\) at the surface, while the magnetic fields cancel. The energy flow is proportional to the product of the two fields, so no power enters. The LO frequency is a point of total reflection in this model.

**Solving for the zero**

Set equation (2) equal to 1 and multiply by the denominator, which is allowed away from \(\omega_T\):

\[
e\omega_L^2-e\omega^2=\omega_T^2-\omega^2 .
\]

Collecting the terms in \(\omega^2\) gives \((e-1)\omega^2=e\omega_L^2-\omega_T^2\). Call the solution \(\omega_0\):

\[
\omega_0^2=\frac{e\,\omega_L^2-\omega_T^2}{e-1}. \tag{4}
\]

With the numbers of the exercise,

\[
\omega_0^2=\frac{10.9\times 292^2-268^2}{9.9}
=\frac{929\,377.6-71\,824}{9.9}=86\,621.6\ \text{cm}^{-2},
\]

so \(\omega_0=294.3\) cm⁻¹. This is a vacuum wavelength of 33.98 μm, or a photon energy of 36.49 meV.

To see where the extra 2 cm⁻¹ comes from, subtract \(\omega_L^2\) from equation (4):

\[
\omega_0^2-\omega_L^2
=\frac{e\omega_L^2-\omega_T^2-(e-1)\omega_L^2}{e-1}
=\frac{\omega_L^2-\omega_T^2}{e-1}. \tag{5}
\]

The right side is positive for \(e>1\), so the zero lies above LO. The left side is \((\omega_0-\omega_L)(\omega_0+\omega_L)\). Since the two frequencies are close, replace their sum by \(2\omega_L\):

\[
\omega_0-\omega_L\approx\frac{\omega_L^2-\omega_T^2}{2\omega_L(e-1)}
=\frac{13\,440}{584\times9.9}=2.3\ \text{cm}^{-1}.
\]

The distance is small because the LO–TO splitting is modest and the electronic permittivity is large.

**Why the crystal is invisible there**

At \(\omega_0\) the total polarization is zero, but neither of its parts is. The electrons contribute \(e-1=+9.9\) to \(P/(\varepsilon_0E)\). The ions are driven above their transverse resonance, so they move in antiphase with the force. Their contribution is

\[
\frac{Su}{E}=\frac{S^2}{\omega_T^2-\omega_0^2}
=-\frac{10.9\times13\,440}{86\,621.6-71\,824}=-9.9 .
\]

The two cancel, and with no net polarization there is no source for a reflected wave. At LO the ionic part is larger, \(-10.9\). The total is then \(P=-\varepsilon_0E\): the polarization does not vanish, but cancels \(\varepsilon_0E\) in the displacement field.

Two limits show the role of the electrons. If \(e\) grows while \(\omega_T\) and \(\omega_L\) are held fixed, equation (5) sends the zero towards LO. If \(e\) falls towards 1, the zero moves up without limit: there is no electronic polarization left to cancel that of the ions.

The non-polar limit needs care. For \(\omega_L=\omega_T\), equation (4) gives \(\omega_0=\omega_T\), but this root is spurious, because we multiplied by a factor that vanishes there. Equation (1) with \(S=0\) gives \(\varepsilon=e\) at every frequency, and the reflectivity has no zero.

**Is it the only zero?**

Differentiate equation (1) with respect to \(\omega^2\):

\[
\frac{d\varepsilon}{d(\omega^2)}=\frac{S^2}{(\omega_T^2-\omega^2)^2}>0 .
\]

The permittivity therefore rises with frequency on each side of its pole at \(\omega_T\), and there are three ranges to inspect.

- Below \(\omega_T\), it starts from the static value \(e\omega_L^2/\omega_T^2=12.94\) and rises without limit. It never equals 1.
- Between \(\omega_T\) and \(\omega_L\), it is negative. Then \(n=i\kappa\), and \(|1-i\kappa|=|1+i\kappa|\) gives \(R=1\).
- Above \(\omega_L\), it rises from 0 towards \(e=10.9\), and so passes through 1 once.

Within the range where \(e\) may be treated as constant, the zero is unique. Equations (2) and (3) give these values:

| \(\omega\) (cm⁻¹) | \(\varepsilon\) | \(R\) |
|---:|---:|---:|
| 250 | 26.6 | 0.456 |
| 280 | −11.4 | 1 |
| 292 | 0 | 1 |
| 293 | 0.455 | 0.038 |
| 294.3 | 1.00 | 0.000 |
| 296 | 1.62 | 0.015 |
| 300 | 2.84 | 0.065 |
| 320 | 6.11 | 0.180 |

The reflectivity drops from 1 to 0.038 within the first wavenumber above LO. For small positive \(n\), equation (3) gives \(R\approx1-4n\). Here \(n=\sqrt\varepsilon\), and \(\varepsilon\) grows linearly from zero, so close to LO the drop \(1-R\) grows as the square root of the distance from LO. The edge is therefore very steep, and a coarse plot can make the zero appear to sit at LO.

**What damping changes**

Add a friction term \(\gamma\,du/dt\) to the ionic motion. With \(e^{-i\omega t}\) it contributes \(-i\gamma\omega u\), so \(\omega^2\) is replaced by \(\omega^2+i\gamma\omega\) in the permittivity:

\[
\varepsilon=e+\frac{S^2}{\omega_T^2-\omega^2-i\gamma\omega},\qquad
\operatorname{Im}\varepsilon=\frac{S^2\gamma\omega}{(\omega_T^2-\omega^2)^2+\gamma^2\omega^2}>0 .
\]

A permittivity with a positive imaginary part cannot equal 1, so the zero becomes a minimum. For weak damping, its depth follows from a first-order expansion at \(\omega_0\). Subtracting \(\omega_T^2\) from equation (4) gives

\[
\omega_0^2-\omega_T^2=\frac{e(\omega_L^2-\omega_T^2)}{e-1}.
\]

Insert this into the derivative found above, and multiply by the small change \(i\gamma\omega_0\) in \(\omega^2\):

\[
\varepsilon-1\approx i\gamma\omega_0\frac{S^2}{(\omega_0^2-\omega_T^2)^2}
=i\gamma\omega_0\frac{(e-1)^2}{e(\omega_L^2-\omega_T^2)} .
\]

Near \(\varepsilon=1\) we have \(n\approx1+(\varepsilon-1)/2\), hence \(r\approx-(\varepsilon-1)/4\) and

\[
R(\omega_0)\approx\frac{|\varepsilon-1|^2}{16}.
\]

Take \(\gamma=2.5\) cm⁻¹, a rough value for GaAs at room temperature. Then

\[
|\varepsilon-1|\approx\frac{2.5\times294.3\times9.9^2}{10.9\times13\,440}=0.49,
\qquad R(\omega_0)\approx0.015 .
\]

The full damped permittivity in equation (3) gives 0.014. Evaluating \(R\) on a fine frequency grid puts the minimum at 294.6 cm⁻¹, where \(R=0.013\). The dip has moved slightly further from LO. These digits assume one damping constant for both modes. In a real crystal the damping near LO need not equal that at TO, and the dip follows mainly the value near LO. If we add \(i\gamma_L\omega\) to \(\omega^2\) in the numerator of equation (2) and \(i\gamma_T\omega\) in the denominator, with \(\gamma_T=2.5\) and \(\gamma_L=3.3\) cm⁻¹, the minimum moves to 294.8 cm⁻¹ with \(R=0.021\).

The change at LO itself is much larger: with the same damping, \(R\) there is 0.18 instead of 1. To first order in \(\gamma\), the permittivity at LO is \(ie\gamma\omega_L/(\omega_L^2-\omega_T^2)=0.59i\) instead of 0. The index \(n\) is then no longer small, so total reflection at LO belongs to the undamped model. The conclusion that the dip lies above LO survives for this damping.

**What a real wafer changes**

The three input values are close to those of GaAs at room temperature, in round terms. Two assumptions that can fail in a device wafer are the absence of damping, treated above, and the absence of free electrons. Electrons of density \(N\) and effective mass \(m\), taken without scattering, subtract \(\omega_p^2/\omega^2\) from the permittivity, where

\[
\omega_p=\frac{1}{2\pi c}\sqrt{\frac{Ne^2_{\rm el}}{\varepsilon_0m}}
\]

and \(e_{\rm el}\) is the elementary charge. I use a rough mass of 0.067 free-electron masses, leave the phonons undamped and solve \(\varepsilon=1\) above LO with a numerical root finder.

- For \(N=10^{16}\) cm⁻³, \(\omega_p=116\) cm⁻¹ and the zero moves to 294.7 cm⁻¹.
- For \(N=10^{17}\) cm⁻³, \(\omega_p=366\) cm⁻¹ and the zero moves to 298.8 cm⁻¹. At the old position, \(\varepsilon=1-(366/294.3)^2\) is negative, so the reflectivity there is 1.

Doping at the higher level thus moves the zero by more than its original distance from LO. The electrons also create a second zero below \(\omega_T\), because the permittivity now rises from \(-\infty\) at low frequency to \(+\infty\) at \(\omega_T\) and must pass through 1 on the way.

Total reflection at the old position and an exact second zero both belong to the model without losses. With phonon damping of 2.5 cm⁻¹ and a rough electron scattering rate of 30 cm⁻¹, the higher density gives a reflectivity of about 0.4 at 294.3 cm⁻¹, and the second zero becomes a shallow minimum with \(R\) about 0.15. The upper dip stays deep and lies near 299.2 cm⁻¹, so its shift survives.

Other changes are easier to handle:

- **Temperature.** If cooling raises both phonon frequencies by a rough 4 cm⁻¹, with \(e\) held fixed, the zero moves to 298.3 cm⁻¹. It still lies 2.3 cm⁻¹ above the new LO frequency.
- **Electronic permittivity.** Raising \(e\) by 0.3, with both phonon frequencies fixed, lowers the zero by 0.07 cm⁻¹.
- **Finite thickness.** With \(\gamma=2.5\) cm⁻¹, the intensity inside the crystal at \(\omega_0\) decays by a factor \(1/e\) (here the base of natural logarithms) in 11 μm. Near the dip, a wafer 350 μm thick then acts as a half-space. Far from the phonon frequencies an undoped crystal is more transparent, and if the wafer has smooth, parallel faces, a fit there must include reflection from the back face. Free electrons absorb at low frequency and can suppress that contribution.

For lightly doped material with damping of this size, the dip therefore marks the region where the real part of \(\varepsilon\) is near 1, not the point where it is 0. If you read its position directly as the LO frequency, you overestimate LO by 2.3 cm⁻¹ in the undamped model and by 2.6 cm⁻¹ with the damping used here. When damping and free electrons are both negligible, equation (4) can be turned round to correct the reading:

\[
\omega_L^2=\frac{(e-1)\omega_0^2+\omega_T^2}{e}.
\]

Otherwise, the whole reflectivity curve should be fitted with \(\gamma\), \(\omega_p\) and the scattering rate of the electrons included.
